Implicit integration of surface-state charge and band bending after a light pulse

**What fails without a suitable scheme**

A short light pulse on an n-type photoanode starts processes with very different rates. In the example below, surface states capture holes in about 5 ps, the circuit restores the band bending over a few microseconds, and trapped holes dissolve the solid in about 1 ms. Explicit Euler is limited by the first process even after it has finished. It needs steps below 10.5 ps, or 1.9×10⁹ steps to reach 20 ms.

An implicit method removes that limit but can still lose charge. If band bending is the stepped variable, the charge recovered from it does not match the summed currents. Stepping the charges themselves cures this.

**Model and sign conventions**

The unknowns are numbers per unit area:

- P, free holes at the surface;
- S, holes trapped in surface states, out of N_t states;
- D, donors in the depletion layer not neutralized by electrons.

V is the band bending, positive in depletion. U is the applied potential measured from flat band, where the electrode charge is taken as zero. The current density J is positive when anodic. The model is one-dimensional, with doping N_D, permittivity ε, elementary charge q and V_t = k_B T/q.

Let φ be the potential drop from the bulk to a point in the depletion layer. For nondegenerate electrons in equilibrium with the bulk, the charge density is qN_D[1 − exp(−φ/V_t)]. Multiplying Poisson's equation by the field F and integrating from the bulk to the surface gives

F²/2 = (qN_D/ε)[V − V_t + V_t exp(−V/V_t)].

For V well above V_t the exponential is dropped. Gauss's law, εF = qD, then gives

V = V_t + qD²/(2εN_D),
C_sc = q dD/dV = εN_D/D.

The free holes are left out of this field because P is much smaller than D.

The positive electrode charge q(P+S+D) faces ions across a constant Helmholtz capacitance C_H. With an area resistance R in series, U = V + q(P+S+D)/C_H + RJ, so

J = [U − V − q(P+S+D)/C_H]/R.

In the field F = qD/ε, holes in equilibrium fall off from the surface as exp(−Fx/V_t). Hence P = p_s V_t/F, where p_s is their surface density. This is a classical relation. In the GaAs example below the layer V_t/F is only 1.6 nm thick in the dark, and real holes in such a field are quantized: for a mass of 0.5 free-electron masses the lowest level lies about 2.5 k_B T above the band edge and the mean distance from the surface is about 3 nm. The capture time and the explicit step limit are therefore model values. The yield does not depend on them: a tenfold smaller β_p leaves the dissolved fraction at 0.911. The three surface rates are

capture: c = β_p p_s(N_t − S) = aPD(N_t − S), a = β_p q/(εV_t),
recombination: r = β_n N_D exp(−V/V_t) S,
transfer to the electrolyte: kS.

Thermal emission from the states is neglected, and dissolution is assumed to proceed through trapped holes alone.

Each photogenerated pair sends a hole to the surface and an electron to the depletion edge, where it neutralizes a donor. P rises by one and D falls by one. An electron captured by a surface state removes one from S and leaves one more donor uncovered. An electron withdrawn by the circuit also uncovers a donor. With G the hole flux to the surface,

P′ = G − c,
S′ = c − r − kS,
D′ = J/q − G + r.

Adding equations cancels the internal exchanges:

(P+S)′ = G − r − kS,
(P+S+D)′ = J/q − kS.

These are the hole balance and the charge balance. In the dark P = S = 0 and J = 0, and D₀ is the positive root of

qD₀²/(2εN_D) + qD₀/C_H = U − V_t.

**Where the stiffness comes from**

Newton's method needs the derivatives of the rates. Subscripts denote partial derivatives:

c_P = aD(N_t − S), c_S = −aPD, c_D = aP(N_t − S),
r_S = β_n N_D exp(−V/V_t), r_D = −r q/(C_sc V_t).

The last one uses dV/dD = q/C_sc. The current gives

∂(J/q)/∂P = ∂(J/q)/∂S = −1/(RC_H) = j,
∂(J/q)/∂D = −(1/R)(1/C_sc + 1/C_H) = j_D.

The Jacobian rows, in the order P, S, D, are therefore

(−c_P, −c_S, −c_D),
(c_P, c_S − r_S − k, c_D − r_D),
(j, j + r_S, j_D + r_D).

In the dark c_S, c_D and r_D vanish. The matrix is then lower triangular, and its decay rates can be read from the diagonal:

aD₀N_t, k + r_S, (1/R)(1/C_sc + 1/C_H).

For a decay rate λ, explicit Euler multiplies a disturbance by 1 − hλ per step. Stability requires h < 2/λ for the largest λ.

**The implicit step**

The method is a singly diagonally implicit Runge–Kutta (SDIRK) scheme with two stages:

Y₁ = y + γh f₁, f₁ = f(t+γh, Y₁),
Y₂ = y + (1−γ)h f₁ + γh f₂, f₂ = f(t+h, Y₂),
y_new = Y₂.

The weights 1−γ and γ add to one. Second order also requires the weighted stage times to equal one half:

(1−γ)γ + γ = 1/2, so γ² − 2γ + 1/2 = 0.

The root below one is γ = 1 − 1/√2 = 0.2929.

For f = λy and z = hλ, the first stage gives Y₁ = y/(1−γz). The second gives

(1−γz)Y₂ = y + (1−γ)zY₁.

Substituting Y₁ and collecting terms,

R(z) = Y₂/y = [1 + (1−2γ)z]/(1−γz)².

On the imaginary axis z = iω, the order condition turns (1−2γ)² = 1 − 4γ + 4γ² into 2γ². Therefore

|R(iω)|² = (1 + 2γ²ω²)/(1 + 2γ²ω² + γ⁴ω⁴) ≤ 1.

The pole lies at z = 1/γ, in the right half-plane, so the bound extends to the whole left half-plane. Since R also tends to zero for large |z|, the method is L-stable: a fast linear decay that the step does not resolve is strongly damped, although its sign can alternate from step to step. This is a statement about linear problems. Accuracy on the nonlinear system has to be measured.

**Why the balances survive discretization**

Add the P and S components of the final stage. Capture cancels within each stage, which leaves

Δ(P+S) = h[(1−γ)(G₁ − r₁ − kS₁) + γ(G₂ − r₂ − kS₂)].

Adding all three components gives

Δ(P+S+D) = h[(1−γ)(J₁/q − kS₁) + γ(J₂/q − kS₂)].

If the accumulated fluxes use the same stage values and weights, both balances hold at any step size, up to Newton and rounding errors.

The hole balance can also be made to match the true dose Φ. Choose the pulse

G = (2Φ/τ) sin²(πt/τ) = (Φ/τ)[1 − cos(2πt/τ)], 0 < t < τ,

and divide it into n ≥ 2 equal steps. At either stage, the sample times are (i+θ)τ/n with a fixed offset θ. The n cosines are equally spaced around a full circle and sum to zero. Each stage thus sums to Φ, and the weighted total is (1−γ)Φ + γΦ = Φ.

Stepping V through V′ = (q/C_sc)D′ loses the charge balance. The method then preserves sums of V increments, but D is a square-root function of V. The mismatch is a truncation error of order h³ per step, which accumulates to order h².

**Pseudocode**

```
solve(t, base, w, guess):
    Y = guess
    repeat:
        A = I - w*Jacobian(t, Y)
        dY = solution of A*dY = base + w*f(t,Y) - Y
        Y = Y + dY
    until max|dY| < 1e-11 * density_scale
    return Y

y = (0, 0, D0);  X = (0, 0, 0)
for each interval [t, t+h]:
    w  = gamma*h
    Y1 = solve(t+w, y, w, y)
    b  = y + ((1-gamma)/gamma)*(Y1-y)
    Y2 = solve(t+h, b, w, Y1)
    X += h*((1-gamma)*flux(Y1) + gamma*flux(Y2))
    y  = Y2

flux(Y) = (J/q, r, k*S)
```

The density scale is 10¹² cm⁻². The line for b uses Y₁ − y = γh f₁, which avoids evaluating the stiff rates again.

After the pulse the grid is geometric, t_i = τ(t_end/τ)^(i/m), because the remaining processes are spread over decades of time. Doubling n and m halves the pulse steps and, closely, the later ones.

**Example: a pulse on n-GaAs**

The parameters are rough values for pulsed photoetching:

- T = 298.15 K, relative permittivity 12.9, N_D = 10¹⁷ cm⁻³, U = 1 V;
- N_t = 2×10¹² cm⁻², β_n = 4×10⁻⁸ cm³/s, β_p = 1.5×10⁻⁸ cm³/s;
- C_H = 10 µF/cm², R = 10 Ω cm², k = 1000 s⁻¹;
- Φ = 7×10¹¹ cm⁻², τ = 20 ns, t_end = 20 ms.

The dark state has D₀ = 1.167×10¹² cm⁻², V = 0.981 V and C_sc = 0.0979 µF/cm². The decay rates are 1.91×10¹¹, 1.03×10⁶ and 1.00×10³ s⁻¹, a stiffness ratio of 1.9×10⁸. The explicit limit is 2/(1.91×10¹¹ s⁻¹) = 10.5 ps. In 40 explicit steps from the dark state, a small free-hole disturbance shrank to 1.3×10⁻⁴ of its size at 0.9 times this limit. At 1.1 times the limit it grew 1470-fold.

If the whole dose arrived at once, D would fall to 1.167 − 0.700 = 0.467 in units of 10¹² cm⁻². Then

V = 0.0257 + (0.9813 − 0.0257)(0.467/1.167)² ≈ 0.179 V.

The integration gives 0.188 V at the end of the pulse, because current and recombination have already restored some donor charge. On the finest grid the course is:

```
t         V (V)   S (1e11 cm^-2)   J (mA/cm2)
20 ns     0.188       6.92          79.4
100 ns    0.248       6.48          73.3
1.01 us   0.579       6.37          39.7
10.0 us   0.971       6.31          0.0058
1.01 ms   0.978       2.33          0.00036
```

Of the dose, 91.1% dissolves material and 8.9% recombines.

**What limits recombination**

Most of the loss follows the pulse, while V is still low. With G = 0 and P negligible, D′ = J/q + r. Treat J, S and C_sc as constant during the short loss period. Then dV/dt = (q/C_sc)(J/q + r), and r falls as exp(−V/V_t). Changing the integration variable from t to V, and using dV = −V_t dr/r,

∫r dt = (C_sc/q)∫r dV/(J/q + r) = (C_sc V_t/q) ln(1 + q r₀/J),

where r₀ is the rate at the end of the pulse.

At 0.1876 V, r₀ = 4×10⁹ × exp(−7.30) × 6.92×10¹¹ ≈ 1.9×10¹⁸ cm⁻² s⁻¹, while J/q ≈ 5.0×10¹⁷ cm⁻² s⁻¹. The capacitance has risen to 0.0979 × √(0.9556/0.1619) ≈ 0.238 µF/cm². The prefactor is then 3.8×10¹⁰ cm⁻², the logarithm is 1.56, and the estimated loss is 6.0×10¹⁰ cm⁻². The table shows a fall in S of 5.5×10¹⁰ cm⁻² between 20 ns and 1 µs. The estimate is slightly high, as expected from holding C_sc at its largest value.

Recombination thus limits itself: every captured electron uncovers a donor and raises the barrier. With everything else fixed, R = 1, 10 and 100 Ω cm² give dissolved fractions of 0.990, 0.911 and 0.810. The recombined fraction therefore grows about ninefold over the first tenfold rise in R, but only about twofold over the second. The dose acts more sharply, through the exponential of V. At 0.5, 0.75 and 1 times Φ, the recombined fractions are 1.2×10⁻⁶, 1.2×10⁻³ and 8.9×10⁻².

**The slow limit: current comes before dissolution**

Once V has recovered, r and P are negligible. If k is also much smaller than the circuit rate, the change in RJ can be ignored. Differentiating the circuit equation gives

0 = D′/C_sc + (D′ + S′)/C_H.

With S′ = −kS and J = qD′,

J = qkS C_sc/(C_sc + C_H).

At 1 ms the integration gives J/(qkS) = 0.00972, against 0.00971 from this formula. By 10 µs, 99.0% of the external charge has passed but only 1.0% of the dissolution has occurred. The current spike therefore does not time the dissolution.

The total charge, including the slow tail, does count it. Integrating the charge balance from the dark state back to the dark state gives ∫J dt = q∫kS dt. Both sides are 0.102 µC/cm² here.

**Measured convergence and cost**

The reference is an adaptive Radau integration in P, S and V with relative tolerance 10⁻⁹. Errors in the dissolved fraction are absolute:

```
n / m       error in V(τ)    error in fraction
25 / 100    2.3e-5 V         4.7e-5
50 / 200    5.5e-6 V         1.2e-5
100 / 400   1.4e-6 V         3.2e-6
200 / 800   3.4e-7 V         8.1e-7
```

The last refinement gives orders of 2.01 and 1.98. On all four grids the hole balance closes to about 10⁻¹⁵ of the dose and the charge balance to better than 10⁻¹². Stepping V with the same method leaves charge defects of 2.3×10⁻⁵ and 5.8×10⁻⁶ of the dose on the two finest grids, a fourfold reduction.

A closed balance is no evidence of an accurate solution. The coarsest grid also balances to better than 10⁻¹² of the dose, yet its yield error is 58 times that of the finest. Balance exposes bookkeeping faults and unfinished Newton iterations; refinement measures time error. Both are needed.

The finest grid has 1000 steps, each with two small Newton solves. A Newton iteration costs more than an explicit step, but the explicit method needs about two million times as many steps.

**Failure modes**

- **Loose Newton tolerance.** An error δD left in both stages changes the summed external charge by about h|j_D|δD. The last step of the coarsest grid is about 2.6 ms, so the factor is about 2700.
- **A pulse edge inside a step.** The dose sum derived above then no longer applies.
- **Unresolved capture.** Steps longer than 5 ps cannot follow a fast transient of P, such as an abrupt pulse edge would start. With the smooth pulse used here P tracks G, and steps of 800 ps still give it to 4×10⁻⁴ of its peak, but its error falls with an order of only about 1.3 to 1.6 on these grids. The second-order figures concern V and the yield.
- **Too large a dose.** If the pulse is too short for recombination to act, V falls towards V_t as Φ approaches D₀, and the depletion law fails. In a longer pulse, such as the 20 ns one here, recombination holds V a few V_t above zero, at the cost of a much lower yield. As S approaches N_t, capture slows and the neglect of free-hole charge must be reconsidered.

**Relation to real photoetching**

Taking six holes per GaAs unit and a lattice constant of 0.5653 nm, with four units per cubic cell, the depth per pulse is

0.911 × 7×10¹¹ cm⁻² / 6 × (5.653×10⁻⁸ cm)³/4 = 4.8×10⁻¹² cm,

or 4.8×10⁻⁵ nm. About 21,000 such pulses remove 1 nm. The surface-state density, capture coefficients and especially k depend on the surface and electrolyte, so this is a model result for assumed rates. Real electrons at this doping are slightly degenerate and can tunnel through the top of the barrier. Simple estimates with an electron mass of 0.063 free-electron masses raise the surface electron density by factors of 1.09 and 1.16. The second assumes a parabolic barrier continued past the surface; solving the Schrödinger equation in the Poisson potential gives 1.12. Multiplying β_n by both lowers the dissolved fraction from 0.911 to 0.901. This is not a bound in either direction. A WKB estimate enhances the electron flux through the top of the barrier about 2.8-fold, which together with degeneracy would give 0.864. A hard wall at the surface instead lowers the electron density 2 nm inside to about 0.3 of the classical value, and β_n reduced by that factor gives 0.953. Trapped charge also shifts the Helmholtz potential by up to 10 mV. If transfer followed that potential with a symmetry factor of 0.5, k would rise by up to 22%, mainly changing the millisecond timing. A source that cannot hold U on the 100 ns scale breaks the circuit assumption; the runs with different R show how strongly the yield can depend on the speed of recovery.
